# Electronic substitution energy of an impurity in a half-filled chain: a numerical check

```python
"""Impurity in a half-filled tight-binding chain (hartree atomic units).

Result under test, for hopping -t, host site energy 0, Fermi level 0, two spins:
    N(x)     = 1 - x / sqrt(x^2 + 4 t^2)          impurity-site occupation
    E_sub(D) = D + 2 t - sqrt(D^2 + 4 t^2)        integral of N from 0 to D
x is the running on-site shift and D its final value. On a ring of L sites the
leading size error, with eta = arctan(D / 2t), is
    L = 4m+2:  4 t eta^2 / (pi L)
    L = 4m  : -4 t (pi |eta| - eta^2) / (pi L)
Reference values come from diagonalised rings, sums over states and quadrature.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
t = 0.1
D = -0.15


def occupation(x):
    return 1.0 - x / np.sqrt(x * x + 4 * t * t)


def substitution_energy(x):
    return x + 2 * t - np.sqrt(x * x + 4 * t * t)


def size_error(x, L):
    eta = abs(np.arctan(x / (2 * t)))
    if L % 4 == 2:
        return 4 * t * eta**2 / (np.pi * L)
    return -4 * t * (np.pi * eta - eta**2) / (np.pi * L)


def ring(L, x):
    h = np.zeros((L, L))
    i = np.arange(L)
    h[i, (i + 1) % L] = -t
    h[(i + 1) % L, i] = -t
    h[0, 0] = x
    return h


def ring_energy(L, x):
    return 2 * np.linalg.eigvalsh(ring(L, x))[:L // 2].sum()


def ring_occupation(L, x):
    vectors = np.linalg.eigh(ring(L, x))[1]
    return 2 * np.sum(vectors[0, :L // 2]**2)


# Energies of both ring families against closed form plus leading size error.
for L in (200, 202, 400, 402):
    host = ring_energy(L, 0.0)
    for x in (-0.4, -0.15, 0.15):
        direct = ring_energy(L, x) - host
        error = size_error(x, L)
        # the next term is smaller by a factor of order 1/L^2
        assert abs(direct - substitution_energy(x) - error) \
            < 10 * abs(error) / L**2 + 1e-11

# In rings with L = 4m+2 no level crosses the Fermi level.
for x in (-5.0, -0.15, 0.15, 5.0):
    assert np.sum(np.linalg.eigvalsh(ring(102, x)) < 0) == 51

# Particle-hole symmetry in a diagonalised ring.
L = 202
difference = ring_energy(L, D) - ring_energy(L, -D)
assert abs(difference - 2 * D) < 1e-11

# Integral of ring occupations equals the ring energy difference.
nodes, weights = np.polynomial.legendre.leggauss(12)
path = 0.5 * D * (nodes + 1)
path_weights = 0.5 * D * weights
ring_integral = sum(w * ring_occupation(L, x)
                    for x, w in zip(path, path_weights))
ring_difference = ring_energy(L, D) - ring_energy(L, 0.0)
assert abs(ring_integral - ring_difference) < 1e-10


# Occupation from the real-axis density of states, band and bound parts.
def band_part(x):
    # energy = -2t cos(theta), integrated from the band bottom to zero
    def integrand(theta):
        q2 = (2 * t * np.sin(theta))**2
        return q2 / (q2 + x * x) / np.pi
    return quad(integrand, 0, np.pi / 2, epsabs=1e-11, limit=200)[0]


def bound_weight(x):
    return abs(x) / np.sqrt(x * x + 4 * t * t)


def occupation_real_axis(x):
    return 2 * (band_part(x) + (bound_weight(x) if x < 0 else 0.0))


for x in (-0.4, -0.15, -0.05, 0.05, 0.15):
    assert abs(occupation_real_axis(x) - occupation(x)) < 1e-9
real_axis_integral = sum(w * occupation_real_axis(x)
                         for x, w in zip(path, path_weights))
assert abs(real_axis_integral - substitution_energy(D)) < 1e-9

# Occupation by the imaginary-axis integral, from explicit ring eigenstates.
values, vectors = np.linalg.eigh(ring(22, D))
site_weights = vectors[0]**2


def real_green(y):
    return np.sum(site_weights * np.real(1 / (1j * y - values)))


# y = 2t tan(angle) maps the half line to a finite interval
axis_integral = quad(lambda a: real_green(2 * t * np.tan(a))
                     * 2 * t / np.cos(a)**2, 0, np.pi / 2, limit=200)[0]
assert abs(1 + 2 * axis_integral / np.pi - ring_occupation(22, D)) < 1e-7

# Ring Green function: explicit momentum sum against the image-sum result.
for L in (20, 22):
    for kappa in (0.03, 0.2):
        y = 2 * t * np.sinh(kappa)
        k = 2 * np.pi * np.arange(L) / L
        explicit = np.mean(1 / (1j * y + 2 * t * np.cos(k)))
        th = np.tanh(kappa * L / 2)
        factor = th if L % 4 == 2 else 1 / th
        image = factor / (1j * np.sqrt(y * y + 4 * t * t))
        assert abs(explicit - image) < 1e-9 * abs(image)

# The two integrals that fix the size errors.
for a in (0.3, 0.75, 2.0):
    eta = np.arctan(a)
    closed = quad(lambda u: np.log((1 + a * a)
                  / (1 + (a * np.tanh(u))**2)), 0, 20)[0]
    opened = quad(lambda u: np.log((1 + (a / np.tanh(u))**2)
                  / (1 + a * a)), 0, 20)[0]
    assert abs(closed - eta**2) < 1e-7
    assert abs(opened - (np.pi * eta - eta**2)) < 1e-7

# Second-order coefficient from an explicit sum over particle-hole pairs.
L = 402
band = np.sort(-2 * t * np.cos(2 * np.pi * np.arange(L) / L))
occupied, empty = band[:L // 2], band[L // 2:]
pair_sum = 2 * np.sum(1 / (occupied[:, None] - empty[None, :])) / L**2
assert abs(pair_sum + 1 / (4 * t) - 1 / (np.pi * t * L)) < 1e-5

# Bound level and its weight on the impurity site.
values, vectors = np.linalg.eigh(ring(L, D))
bound_energy = values[0]
bound_site_weight = vectors[0, 0]**2
assert abs(bound_energy + np.sqrt(D * D + 4 * t * t)) < 1e-11
assert abs(bound_site_weight - bound_weight(D)) < 1e-10

# Site occupation, including its size error (derivative of the energy error).
N_ring = ring_occupation(L, D)
N_error = 16 * t * t * np.arctan(D / (2 * t)) \
    / (np.pi * L * (D * D + 4 * t * t))
assert abs(N_ring - occupation(D) - N_error) < 1e-6

# Removing the site altogether is the limit of a large positive shift.
open_levels = np.linalg.eigvalsh(ring(L, 0.0)[1:, 1:])
removal = 2 * open_levels[open_levels < 0].sum() - ring_energy(L, 0.0)
removal_error = np.pi * t / L
assert abs(removal - 2 * t - removal_error) < 10 * removal_error / L**2 + 1e-11

# Estimates that do not follow the occupation along the path.
E = substitution_energy(D)
initial_estimate = D * occupation(0.0)
final_estimate = D * occupation(D)
assert final_estimate < ring_difference < initial_estimate

print(f"hopping t = {t:.3f} hartree")
print(f"shift D = {D:.3f} hartree")
print(f"sqrt(D^2+4t^2) = {np.sqrt(D*D + 4*t*t):.4f} hartree")
print(f"phase eta = {np.arctan(D/(2*t)):.6f} rad")
print("shift (hartree), N formula, N ring L=402 (electrons)")
for x in np.linspace(0, D, 4):
    print(f"  {x:8.3f}  {occupation(x):.6f}  {ring_occupation(402, x):.6f}")
print(f"predicted size error of last N = {N_error:.6f} electrons")
print(f"E_sub closed form = {E:.6f} hartree")
print(f"E_sub closed form = {E*HARTREE_EV:.4f} eV")
print(f"integral of real-axis N = {real_axis_integral:.8f} hartree")
print(f"integral of ring N, L=202 = {ring_integral:.8f} hartree")
print(f"ring energy change, L=202 = {ring_difference:.8f} hartree")
print("L, ring E_sub, predicted error, corrected (hartree)")
for L in (50, 52, 102, 202, 400, 402, 802):
    direct = ring_energy(L, D) - ring_energy(L, 0.0)
    error = size_error(D, L)
    print(f"  {L:4d} {direct:.8f} {error:+.8f} {direct-error:.8f}")
print(f"estimate, initial N = {initial_estimate:.6f} hartree")
print(f"estimate, final N = {final_estimate:.6f} hartree")
print(f"estimate, average N = {(initial_estimate+final_estimate)/2:.6f} hartree")
print(f"estimate, second order = {D - D*D/(4*t):.6f} hartree")
print(f"pair sum, L=402 = {pair_sum:.6f} 1/hartree")
print(f"infinite-chain value -1/(4t) = {-1/(4*t):.6f} 1/hartree")
print(f"bound level = {bound_energy:.6f} hartree")
print(f"band bottom = {-2*t:.6f} hartree")
print(f"bound-level site weight = {bound_site_weight:.6f} per spin")
print(f"occupied-band site weight = {band_part(D):.6f} per spin")
print(f"E_sub for shift +0.15 type (-D) = {substitution_energy(-D):.6f} hartree")
print(f"site removal, L=402 = {removal:.8f} hartree")
print(f"its predicted size error = {removal_error:.8f} hartree")
print(f"site removal, infinite chain = {2*t:.6f} hartree")
print("checks complete")
```

It prints:

```
hopping t = 0.100 hartree
shift D = -0.150 hartree
sqrt(D^2+4t^2) = 0.2500 hartree
phase eta = -0.643501 rad
shift (hartree), N formula, N ring L=402 (electrons)
     0.000  1.000000  1.000000
    -0.050  1.242536  1.241805
    -0.100  1.447214  1.446039
    -0.150  1.600000  1.598696
predicted size error of last N = -0.001304 electrons
E_sub closed form = -0.200000 hartree
E_sub closed form = -5.4423 eV
integral of real-axis N = -0.20000000 hartree
integral of ring N, L=202 = -0.19973899 hartree
ring energy change, L=202 = -0.19973899 hartree
L, ring E_sub, predicted error, corrected (hartree)
    50 -0.19894575 +0.00105448 -0.20000023
    52 -0.20393600 -0.00393608 -0.19999992
   102 -0.19948312 +0.00051690 -0.20000003
   202 -0.19973899 +0.00026101 -0.20000000
   400 -0.20051169 -0.00051169 -0.20000000
   402 -0.19986885 +0.00013115 -0.20000000
   802 -0.19993426 +0.00006574 -0.20000000
estimate, initial N = -0.150000 hartree
estimate, final N = -0.240000 hartree
estimate, average N = -0.195000 hartree
estimate, second order = -0.206250 hartree
pair sum, L=402 = -2.492082 1/hartree
infinite-chain value -1/(4t) = -2.500000 1/hartree
bound level = -0.250000 hartree
band bottom = -0.200000 hartree
bound-level site weight = 0.600000 per spin
occupied-band site weight = 0.200000 per spin
E_sub for shift +0.15 type (-D) = 0.100000 hartree
site removal, L=402 = 0.20078149 hartree
its predicted size error = 0.00078149 hartree
site removal, infinite chain = 0.200000 hartree
checks complete
```
